# Constraint counting with singly coordinated atoms in three-dimensional networks: test program

```python
"""
Result under test: with all bond lengths and angles held in three dimensions,
freedoms minus constraints per atom are F/N = 6 - 5<r>/2 - f1, so the
isostatic mean coordination is <r>c = 2.4 - 0.4*f1.
N: atoms; r: bonds at an atom; <r>: its mean; f1: fraction with r = 1.
A rotor host is an atom left with one bond after terminal atoms are stripped;
its fraction is ft, and the backbone balances at 2.4 - 0.4*(f1 + ft).
Zero modes are found from singular values of explicit constraint Jacobians.
Random positions represent generic geometry, not relaxed structures.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12)


def degrees(n, bonds):
    return np.bincount(np.array(bonds).ravel(), minlength=n)


def balance(n, bonds):
    """Closed formula: freedoms minus constraints of the whole network."""
    deg = degrees(n, bonds)
    return 6*n - 2.5*deg.sum() - np.sum(deg == 1)


def jacobian(n, bonds, released=()):
    """Rows: differentials of squared lengths and of bond dot products.
    At fixed lengths a fixed dot product is a fixed angle.
    The tag is the angle's central atom, or -1 for a bond."""
    pos = rng.normal(size=(n, 3))
    neighbours = [[] for _ in range(n)]
    rows, tags = [], []
    for a, b in bonds:
        neighbours[a].append(b)
        neighbours[b].append(a)
        row = np.zeros((n, 3))
        row[a] = pos[a] - pos[b]
        row[b] = -row[a]
        rows.append(row.ravel())
        tags.append(-1)
    for centre in range(n):
        if centre in released:
            continue
        near = neighbours[centre]
        for i, a in enumerate(near):
            for b in near[i+1:]:
                row = np.zeros((n, 3))
                row[a] = pos[b] - pos[centre]
                row[b] = pos[a] - pos[centre]
                row[centre] = -row[a] - row[b]
                rows.append(row.ravel())
                tags.append(centre)
    return np.array(rows), np.array(tags)


def zero_modes(n, bonds, released=()):
    matrix, _ = jacobian(n, bonds, released)
    s = np.linalg.svd(matrix, compute_uv=False)
    s = s / s[0]
    assert not np.any((s > 1e-12) & (s < 1e-8)), "rank is not clear"
    return 3*n - int(np.sum(s > 1e-10))


# Local count from finite differences of true lengths and angles.
def star_values(flat):
    p = flat.reshape(-1, 3)
    arms = p[1:] - p[0]
    length = np.linalg.norm(arms, axis=1)
    unit = arms / length[:, None]
    angles = [np.arccos(unit[i] @ unit[j])
              for i in range(len(unit)) for j in range(i)]
    return np.array(list(length) + angles)


local_angles = []
for r in range(1, 6):
    arms = rng.normal(size=(r, 3))
    arms /= np.linalg.norm(arms, axis=1)[:, None]
    x0 = np.vstack([np.zeros(3), arms]).ravel()
    step = 1e-5
    columns = []
    for k in range(len(x0)):
        d = np.zeros(len(x0))
        d[k] = step
        columns.append((star_values(x0+d) - star_values(x0-d))/(2*step))
    s = np.linalg.svd(np.array(columns).T, compute_uv=False)
    local_angles.append(int(np.sum(s > 1e-6*s[0])) - r)
    assert local_angles[-1] == (0 if r == 1 else 2*r - 3)

# Trees have no rings: only rigid motions and interior torsions are free.
for _ in range(4):
    n_tree = 40
    tree, deg = [], np.zeros(n_tree, int)
    for new in range(1, n_tree):
        host = int(rng.choice([i for i in range(new) if deg[i] < 4]))
        tree.append((host, new))
        deg[host] += 1
        deg[new] += 1
    torsions = sum(deg[a] > 1 and deg[b] > 1 for a, b in tree)
    tree_zero = zero_modes(n_tree, tree)
    assert tree_zero == balance(n_tree, tree) == 6 + torsions


def attach(kinds, bonds, host, kind):
    kinds.append(kind)
    bonds.append((host, len(kinds)-1))
    return len(kinds)-1


def attach_methyl(kinds, bonds, host):
    carbon = attach(kinds, bonds, host, "C")
    for _ in range(3):
        attach(kinds, bonds, carbon, "H")


def ring_network(extra, h_node, h_bridge, methyl):
    """Threefold nodes joined by bridges; extra bridge atoms soften it."""
    links = []
    for i in range(7):
        links += [(i, (i+1) % 7), (i, i+7), (i+7, 7+(i+2) % 7)]
    long_links = {(5*j) % 21 for j in range(extra)}
    kinds, bonds = ["A"]*14, []
    for index, (a, b) in enumerate(links):
        last = a
        for _ in range(2 if index in long_links else 1):
            last = attach(kinds, bonds, last, "B")
        bonds.append((last, b))
    for atom in range(len(kinds)):
        count = h_node if kinds[atom] == "A" else h_bridge
        for _ in range(count):
            attach(kinds, bonds, atom, "H")
    if methyl:
        for atom in range(14):
            attach_methyl(kinds, bonds, atom)
    return kinds, bonds


# Find the first floppy backbone mode as twofold atoms are inserted.
onsets = []
for label, h_node, h_bridge, methyl in [
        ("no H", 0, 0, False), ("H on nodes", 1, 0, False),
        ("H on all", 1, 2, False), ("methyl", 0, 0, True)]:
    rotor_number = 14 if methyl else 0
    previous = None
    for extra in range(10):
        kinds, bonds = ring_network(extra, h_node, h_bridge, methyl)
        n = len(kinds)
        zeros = zero_modes(n, bonds)
        if extra == 0:
            assert zeros == 6 + rotor_number
        if zeros > 6 + rotor_number:
            break
        deg = degrees(n, bonds)
        previous = (n, deg.mean(), np.mean(deg == 1), rotor_number/n)
    else:
        raise AssertionError("no onset found")
    n, mean_r, f1, ft = previous
    bulk = 2.4 - 0.4*(f1 + ft)
    assert abs(mean_r - (bulk - 2.4/n)) < 1e-12
    onsets.append((label, n, f1, mean_r, bulk))


def siloxane(broken=0):
    """16 Si, half with one methyl; a broken bridge becomes two Si-OH."""
    removed = {(0, 5), (4, 9), (8, 13), (12, 1)}
    cycle = [(i, (i+1) % 16) for i in range(16)]
    chords = [(i, (i+5) % 16) for i in range(16)
              if (i, (i+5) % 16) not in removed]
    cut = {cycle[4*j+2] for j in range(broken)}
    kinds, bonds = ["Si"]*16, []
    for a, b in cycle + chords:
        if (a, b) in cut:
            for silicon in (a, b):
                oxygen = attach(kinds, bonds, silicon, "O")
                attach(kinds, bonds, oxygen, "H")
        else:
            oxygen = attach(kinds, bonds, a, "O")
            bonds.append((oxygen, b))
    for silicon in sorted({i for pair in removed for i in pair}):
        attach_methyl(kinds, bonds, silicon)
    return kinds, bonds


def strip_terminals(n, bonds):
    """Strip terminal atoms repeatedly; count hosts that become terminal."""
    alive, rotors = set(range(n)), 0
    while True:
        deg = degrees(n, bonds)
        terminal = {i for i in alive if deg[i] == 1}
        if not terminal:
            break
        alive -= terminal
        bonds = [(a, b) for a, b in bonds if a in alive and b in alive]
        new_deg = degrees(n, bonds)
        assert all(new_deg[i] > 0 for i in alive)
        rotors += sum(new_deg[i] == 1 for i in alive)
    name = {old: new for new, old in enumerate(sorted(alive))}
    return len(alive), [(name[a], name[b]) for a, b in bonds], rotors


def film(x):
    """Atoms per Si, fractions and balances for SiO_(4-x)/2(CH3)_x."""
    amount = np.array([1, x, (4-x)/2, 3*x])
    total = amount.sum()
    fraction = amount/total
    mean_r = fraction @ np.array([4, 4, 2, 1])
    whole = total*(6 - 2.5*mean_r - fraction[3])
    return total, fraction, mean_r, whole, whole - x


x_methyl = 0.5
total, fraction, mean_r, whole, backbone = film(x_methyl)
f1, ft, fO = fraction[3], x_methyl/total, fraction[2]
kinds, bonds = siloxane()
n_film = len(kinds)
film_deg = degrees(n_film, bonds)
assert n_film == round(16*total)
assert abs(film_deg.mean() - mean_r) < 1e-12
assert abs(np.mean(film_deg == 1) - f1) < 1e-12
assert abs(balance(n_film, bonds) - 16*whole) < 1e-10
film_zero = zero_modes(n_film, bonds)
assert film_zero == 6 + 8

# Stripping identity, rotor count and the effect of silanol defects.
for broken in (0, 2, 4):
    k2, b2 = siloxane(broken)
    nc, bc, rotors = strip_terminals(len(k2), b2)
    assert balance(len(k2), b2) == balance(nc, bc) + rotors
    assert zero_modes(len(k2), b2) == zero_modes(nc, bc) + rotors
    oh_per_si = 2*broken/16
    assert abs(balance(nc, bc)/16 - (backbone + 2*oh_per_si)) < 1e-12
oh_critical = -backbone/2

# Release oxygen angles, wholly or partly.
oxygens = [i for i, kind in enumerate(kinds) if kind == "O"]
order = [oxygens[(11*j) % len(oxygens)] for j in range(len(oxygens))]
o_per_si = fO*total
backbone_soft = backbone + o_per_si
for kept in (0, 2, 4, 6, 8):
    zeros = zero_modes(n_film, bonds, set(order[kept:]))
    expected_core = max(6, round(16*backbone_soft) - kept)
    assert zeros == 8 + expected_core
    if kept == 0:
        soft_zero = zeros
kept_critical = backbone_soft/o_per_si

# Frequencies are singular values of sqrt(stiffness)*J/sqrt(mass).
matrix, tags = jacobian(n_film, bonds)
mass_u = {"Si": 28.085, "O": 15.999, "C": 12.011, "H": 1.008}
masses = np.repeat([mass_u[k] for k in kinds], 3)
stiffness = rng.uniform(0.5, 2.0, len(tags))
is_oxygen_angle = np.isin(tags, oxygens)


def frequencies(weakening):
    k = stiffness*np.where(is_oxygen_angle, weakening, 1.0)
    weighted = np.sqrt(k)[:, None]*matrix/np.sqrt(masses)
    # Full column Gram matrix is avoided to keep small frequencies accurate.
    s = np.linalg.svd(weighted, compute_uv=False)
    return np.sort(np.pad(s, (0, max(0, 3*n_film-len(s)))))


freq_a, freq_b = frequencies(1e-8), frequencies(1e-10)
assert freq_a[film_zero-1] < 1e-12*freq_a[-1]
soft_ratio = freq_a[film_zero:soft_zero]/freq_b[film_zero:soft_zero]
assert np.all(np.abs(soft_ratio - 10) < 0.5)
assert abs(freq_a[soft_zero]/freq_b[soft_zero] - 1) < 0.05

# Compositions at which the two balances vanish (both are linear in x).
x_whole = -film(0)[3]/(film(1)[3] - film(0)[3])
x_backbone = -film(0)[4]/(film(1)[4] - film(0)[4])
assert abs(film(x_whole)[3]) < 1e-12
assert abs(film(x_backbone)[4]) < 1e-12
threshold = 2.4 - 0.4*f1
threshold_backbone = threshold - 0.4*ft
threshold_soft = threshold_backbone + 0.4*fO
assert threshold < mean_r < 2.4 and mean_r < threshold_soft

# Classical thermal spread of a harmonic angle, checked by Boltzmann
# quadrature. It holds where the bending quantum is well below kT; zero-point
# motion makes the spread of light-atom angles such as H-C-H much larger.
eV = const.electron_volt
stiff_angle, soft_angle = 4.0, 0.4
spreads = []
for temperature in (300.0, 673.0):
    kT = const.k*temperature/eV
    for k_angle in (stiff_angle, soft_angle):
        sigma = np.sqrt(kT/k_angle)
        weight = lambda t: np.exp(-k_angle*t*t/(2*kT))
        top = quad(lambda t: t*t*weight(t), -8*sigma, 8*sigma)[0]
        bottom = quad(weight, -8*sigma, 8*sigma)[0]
        assert abs(np.sqrt(top/bottom)/sigma - 1) < 1e-6
        spreads.append((temperature, k_angle, np.degrees(sigma)))

# Methyl rotor about a fixed axis in a threefold barrier.
barrier, ch_length = 0.070, 0.109e-9
mass_h = mass_u["H"]*const.atomic_mass
inertia = 3*mass_h*(ch_length*np.sqrt(8)/3)**2
rot_const = const.hbar**2/(2*inertia)/eV
waves = np.arange(-45, 46)
hamiltonian = np.diag(rot_const*waves**2 + barrier/2)
hamiltonian -= barrier/4*(np.eye(91, k=3) + np.eye(91, k=-3))
levels = np.linalg.eigvalsh(hamiltonian)
torsion = levels[3:6].mean() - levels[:3].mean()
harmonic = 3*np.sqrt(barrier*rot_const)
assert abs(torsion/(harmonic - 9*rot_const/4) - 1) < 0.03
splitting = levels[1] - levels[0]
ch_stiffness = 500.0
mass_c = mass_u["C"]*const.atomic_mass
reduced = mass_h*mass_c/(mass_h+mass_c)
stretch = const.hbar*np.sqrt(ch_stiffness/reduced)/eV

print("Angular constraints for r = 1 to 5:", local_angles)
print(f"Last random tree: {n_tree} atoms, {torsions} interior torsions")
print(f"Last random tree: {tree_zero} zero modes")
for label, n, frac, onset, bulk in onsets:
    print(f"Onset, {label}: N = {n}, f1 = {frac:.4f}")
    print(f"  last rigid <r> = {onset:.4f}, bulk formula = {bulk:.4f}")
print(f"Film: methyl groups per Si x = {x_methyl:.2f}")
for element, value in zip(("Si", "C", "O", "H"), fraction):
    print(f"Film: {element} content = {100*value:.2f} at.%")
print(f"Film: atoms per Si = {total:.3f}")
print(f"Film: mean coordination = {mean_r:.4f}")
print(f"Film: corrected whole threshold = {threshold:.4f}")
print(f"Film: backbone threshold = {threshold_backbone:.4f}")
print(f"Uncorrected balance per atom = {6-2.5*mean_r:.4f}")
print(f"Corrected balance per atom = {whole/total:.4f}")
print(f"Whole balance per Si = {whole:.3f}")
print(f"Backbone balance per Si = {backbone:.3f}")
print(f"Whole balance vanishes at x = {x_whole:.4f}")
print(f"Backbone balance vanishes at x = {x_backbone:.4f}")
print(f"Test film: {n_film} atoms, {film_zero} zero modes")
print(f"Test film, O angles free: {soft_zero} zero modes")
print(f"Backbone balance per Si, O angles free = {backbone_soft:.3f}")
print(f"Backbone threshold, O angles free = {threshold_soft:.4f}")
print(f"Critical active fraction of O angles = {kept_critical:.4f}")
print(f"Critical OH groups per Si = {oh_critical:.3f}")
print(f"Backbone change for 0.05 OH per Si = {2*0.05:.3f}")
for temperature, k_angle, spread in spreads:
    print(f"Angle spread, {temperature:.0f} K, "
          f"{k_angle:.1f} eV/rad^2 = {spread:.2f} deg")
print(f"Methyl barrier = {1e3*barrier:.1f} meV")
print(f"C-H length = {1e9*ch_length:.3f} nm")
print(f"Methyl rotational constant = {1e3*rot_const:.4f} meV")
print(f"Methyl torsion, harmonic = {1e3*harmonic:.2f} meV")
print(f"Methyl torsion, diagonalized = {1e3*torsion:.2f} meV")
print(f"Methyl tunnelling splitting = {1e6*splitting:.3f} micro-eV")
print(f"C-H stretch stiffness = {ch_stiffness:.0f} N/m")
print(f"C-H stretch energy = {1e3*stretch:.1f} meV")
for temperature in (300.0, 673.0):
    print(f"kT at {temperature:.0f} K = "
          f"{1e3*const.k*temperature/eV:.2f} meV")
print("success")
```

Running it gives:

```
Angular constraints for r = 1 to 5: [0, 1, 3, 5, 7]
Last random tree: 40 atoms, 19 interior torsions
Last random tree: 25 zero modes
Onset, no H: N = 41, f1 = 0.0000
  last rigid <r> = 2.3415, bulk formula = 2.4000
Onset, H on nodes: N = 55, f1 = 0.2545
  last rigid <r> = 2.2545, bulk formula = 2.2982
Onset, H on all: N = 109, f1 = 0.6239
  last rigid <r> = 2.1284, bulk formula = 2.1505
Onset, methyl: N = 97, f1 = 0.4330
  last rigid <r> = 2.1443, bulk formula = 2.1691
Film: methyl groups per Si x = 0.50
Film: Si content = 21.05 at.%
Film: C content = 10.53 at.%
Film: O content = 36.84 at.%
Film: H content = 31.58 at.%
Film: atoms per Si = 4.750
Film: mean coordination = 2.3158
Film: corrected whole threshold = 2.2737
Film: backbone threshold = 2.2316
Uncorrected balance per atom = 0.2105
Corrected balance per atom = -0.1053
Whole balance per Si = -0.500
Backbone balance per Si = -1.000
Whole balance vanishes at x = 0.6667
Backbone balance vanishes at x = 1.0000
Test film: 76 atoms, 14 zero modes
Test film, O angles free: 20 zero modes
Backbone balance per Si, O angles free = 0.750
Backbone threshold, O angles free = 2.3789
Critical active fraction of O angles = 0.4286
Critical OH groups per Si = 0.500
Backbone change for 0.05 OH per Si = 0.100
Angle spread, 300 K, 4.0 eV/rad^2 = 4.61 deg
Angle spread, 300 K, 0.4 eV/rad^2 = 14.57 deg
Angle spread, 673 K, 4.0 eV/rad^2 = 6.90 deg
Angle spread, 673 K, 0.4 eV/rad^2 = 21.82 deg
Methyl barrier = 70.0 meV
C-H length = 0.109 nm
Methyl rotational constant = 0.6545 meV
Methyl torsion, harmonic = 20.31 meV
Methyl torsion, diagonalized = 18.70 meV
Methyl tunnelling splitting = 0.173 micro-eV
C-H stretch stiffness = 500 N/m
C-H stretch energy = 374.5 meV
kT at 300 K = 25.85 meV
kT at 673 K = 57.99 meV
success
```
